# The Fifth-Power Field Law for Spin Relaxation in a GaAs Dot

An electron held in a gate-defined GaAs dot at a few hundredths of a kelvin sits in a magnetic field, its spin in the upper Zeeman level. To relax, it can give the Zeeman energy to the lattice. A piezoelectric phonon supplies an electric field, which acts on charge and not on spin. Something must therefore connect the two. Here it is spin-orbit coupling, and the question is how fast the spin then decays and how the rate depends on the field. Nuclear fields, which can also do this, are compared at the end.

## The model

The algebra is in atomic units, $\hbar=e=m_e=1$. The dot is thin along $[001]$ and harmonic in the plane, with $x,y$ along the cubic axes and effective mass $m$:

$$H_d=\frac{p^2}{2m}+\frac{m\omega_0^2r^2}{2},\qquad H_Z=\frac{E_Z}{2}\,\mathbf n\cdot\boldsymbol\sigma ,\qquad E_Z=|g|\mu_BB .$$

The field lies in the plane, at angle $\varphi$ to $[100]$, so $\mathbf n=(\cos\varphi,\sin\varphi,0)$. A negative $g$ reverses $\mathbf n$, which changes no rate. In a thin dot the orbital action of this field is neglected.

The Rashba and linear Dresselhaus terms, with velocities $\alpha$ and $\beta$, are

$$H_{SO}=\beta(-p_x\sigma_x+p_y\sigma_y)+\alpha(p_x\sigma_y-p_y\sigma_x)=\sum_{j=x,y}p_j\,\boldsymbol\Lambda_j\cdot\boldsymbol\sigma ,$$

$$\boldsymbol\Lambda_x=(-\beta,\alpha,0),\qquad \boldsymbol\Lambda_y=(-\alpha,\beta,0).$$

The part of $\boldsymbol\Lambda_j$ along $\mathbf n$ cannot flip the spin. The perpendicular part lies in the plane and has signed length $\Lambda_j^\perp=(\mathbf n\times\boldsymbol\Lambda_j)_z$:

$$\Lambda_x^\perp=\alpha\cos\varphi+\beta\sin\varphi,\qquad \Lambda_y^\perp=\beta\cos\varphi+\alpha\sin\varphi .$$

Let $\boldsymbol\Lambda^\perp=(\Lambda_x^\perp,\Lambda_y^\perp)$. Its squared length is

$$\Lambda^2=\alpha^2+\beta^2+4\alpha\beta\sin\varphi\cos\varphi=\alpha^2+\beta^2+2\alpha\beta\sin2\varphi .$$

**The piezoelectric potential.** A displacement $\mathbf u$ polarizes the crystal by $P_x=e_{14}(\partial_yu_z+\partial_zu_y)$ and its cyclic partners. For a wave $e^{i\mathbf q\cdot\mathbf r}$,

$$\mathbf q\cdot\mathbf P=2ie_{14}(q_xq_yu_z+q_yq_zu_x+q_zq_xu_y).$$

There is no free charge, so $\mathbf D=-\kappa\nabla\phi+4\pi\mathbf P$ has zero divergence: $\kappa q^2\phi+4\pi i\,\mathbf q\cdot\mathbf P=0$. With $h=4\pi e_{14}/\kappa$ and unit vector $\hat q$,

$$\phi=2h\,\mathbf v\cdot\mathbf u,\qquad \mathbf v=(\hat q_y\hat q_z,\ \hat q_z\hat q_x,\ \hat q_x\hat q_y).$$

The electron has energy $U=-\phi$. For polarization $\hat e_\lambda$ write $A_\lambda=\mathbf v\cdot\hat e_\lambda$.

**The angular average.** Take an elastically isotropic bulk with sound speeds $s_l$ and $s_t$. Both derivations need $\langle A_\lambda^2(\hat q\cdot\boldsymbol\Lambda^\perp)^2\rangle$ over directions. For longitudinal waves $A_l=3\hat q_x\hat q_y\hat q_z$. The squares for all three polarizations add to $|\mathbf v|^2$, so the two transverse branches together give $|\mathbf v|^2-A_l^2$.

These functions do not change when $\hat q_x\to-\hat q_x$, so the cross term in $\hat q_x\hat q_y$ averages to zero. They are also symmetric under permutation of the axes, so the weight $\hat q_x^2$ or $\hat q_y^2$ gives one third of the unweighted average.

To find the averages, let $\xi_i=r\hat q_i$ be independent normal variables of unit variance. Then $\langle r^4\rangle=3\cdot3+6\cdot1=15$ and $\langle r^6\rangle=3\cdot15+18\cdot3+6=105$. Since $\langle\xi_x^2\xi_y^2\rangle=\langle\xi_x^2\xi_y^2\xi_z^2\rangle=1$, it follows that $\langle\hat q_x^2\hat q_y^2\rangle=1/15$ and $\langle\hat q_x^2\hat q_y^2\hat q_z^2\rangle=1/105$. Hence $\langle A_l^2\rangle=9/105=3/35$ and $\langle|\mathbf v|^2\rangle=3/15=1/5$, which leaves $4/35$ for the transverse pair. With the factor one third,

$$\sum_\lambda\frac{\langle A_\lambda^2(\hat q\cdot\boldsymbol\Lambda^\perp)^2\rangle}{s_\lambda^5}
=\Lambda^2\left(\frac1{35s_l^5}+\frac4{105s_t^5}\right)\equiv\Lambda^2 J .\tag{1}$$

## First derivation: two paths and the golden rule

Suppose first that the phonon potential varies little across the dot, $U\simeq U(0)+\mathbf G\cdot\mathbf r$. The constant cannot join two orthogonal states, so the gradient $\mathbf G$ does the work. To first order in $H_{SO}$ the initial state $|0\uparrow\rangle$ reaches $|0\downarrow\rangle$ through the first excited orbitals $|1_j\rangle$, since $p_j$ links the ground orbital to no others.

With $l^2=1/(m\omega_0)$, the position element is $x_{01}=l/\sqrt2$. From $p_j=im[H_d,x_j]$,

$$\langle1_j|p_j|0\rangle=im\omega_0x_{01},\qquad \langle0|p_j|1_j\rangle=-im\omega_0x_{01}.$$

There are two orders of events. If spin-orbit coupling acts first, the intermediate state is $|1_j\downarrow\rangle$ and the denominator is $E_Z-\omega_0$. If the phonon is emitted first, the intermediate state is $|1_j\uparrow\rangle$ plus a phonon of energy $E_Z$, and the denominator is $-\omega_0-E_Z$. Since $m\omega_0x_{01}^2=\tfrac12$, the sum is

$$M=\frac i2\sum_jG_j(\boldsymbol\Lambda_j\cdot\boldsymbol\sigma)_{\downarrow\uparrow}
\left[-\frac1{\omega_0-E_Z}+\frac1{\omega_0+E_Z}\right]
=-i\,\frac{E_Z}{\omega_0^2-E_Z^2}\sum_jG_j(\boldsymbol\Lambda_j\cdot\boldsymbol\sigma)_{\downarrow\uparrow}.\tag{2}$$

The paths cancel at zero field. Time reversal demands this: the two ground states are then a Kramers pair, and a spin-independent potential cannot mix them. The mass has also dropped out.

Both perpendicular components multiply the same spin element, of modulus one. For $E_Z\ll\omega_0$,

$$|M|=\frac{E_Z}{\omega_0^2}\,|\mathbf G\cdot\boldsymbol\Lambda^\perp| .$$

The quantized displacement in volume $V$, with density $\rho$, is

$$\mathbf u=\sum_{\mathbf q\lambda}\frac{\hat e_\lambda}{\sqrt{2\rho V\omega}}\left(b\,e^{i\mathbf q\cdot\mathbf r}+b^\dagger e^{-i\mathbf q\cdot\mathbf r}\right).$$

Emission into an empty mode thus has $\mathbf G=2ihA_\lambda\mathbf q/\sqrt{2\rho V\omega}$. The golden rule with $\sum_{\mathbf q}\to V\int d^3q/(2\pi)^3$ gives

$$\Gamma=2\pi\frac{E_Z^2}{\omega_0^4}\,\frac{2h^2}{\rho E_Z}\sum_\lambda\int\frac{q^2dq\,d\Omega}{8\pi^3}\,A_\lambda^2(\mathbf q\cdot\boldsymbol\Lambda^\perp)^2\,\delta(E_Z-s_\lambda q).$$

The delta function sets $q=E_Z/s_\lambda$ and contributes $1/s_\lambda$. The integrand has $q^4$, and the solid angle gives $4\pi$ times the average:

$$\Gamma=\frac{2h^2}{\pi\rho}\,\frac{E_Z^5}{\omega_0^4}\,\Lambda^2J .$$

Inserting (1) and taking out $1/35$,

$$\boxed{\frac1{T_1}=\frac{2h^2}{35\pi\rho}\,\frac{E_Z^5}{\omega_0^4}\,\Lambda^2\left(\frac1{s_l^5}+\frac4{3s_t^5}\right)}\qquad kT\ll E_Z .\tag{3}$$

Two powers of the field come from the squared cancellation in (2). The other three come from the phonons: $q^2$ from the density of states, $q^{-1}$ from the zero-point motion and $q^2$ from the squared gradient.

**Temperature.** With mean phonon number $n$, the downward rate is $\Gamma(n+1)$ and the upward rate $\Gamma n$. The population difference decays at their sum,

$$\frac1{T_1}=\Gamma(1+2n)=\Gamma\coth\frac{E_Z}{2kT}.$$

In the opposite limit $kT\gg E_Z$ the factor becomes $2kT/E_Z$, and the one-phonon rate grows as $B^4T$.

**A wave that varies across the dot.** Here the whole plane wave can be kept. The excited orbital is $\psi_1=\sqrt2(x/l)\psi_0$, and $\langle0|e^{-iq_xx}|0\rangle=e^{-q_x^2l^2/4}$. Differentiating with respect to $q_x$,

$$\langle0|e^{-iq_xx}|1_x\rangle=\frac{\sqrt2}{l}\,i\frac{d}{dq_x}e^{-q_x^2l^2/4}=-\frac{iq_xl}{\sqrt2}\,e^{-q_x^2l^2/4}.$$

This is the dipole element times a Gaussian. The factor $e^{-q_y^2l^2/4}$ comes from the other axis, so the integrand of the rate gains $e^{-q_\parallel^2l^2/2}$, where $q_\parallel$ is the in-plane wavevector. Equation (3) therefore needs $E_Zl/s_t\ll1$ as well as a low temperature. Cooling alone does not secure the fifth power.

## Second derivation: a shaken dot and classical sound

The second route removes the spin-orbit term before any phonon enters, and obtains the phonon part from the classical power of emitted sound.

Define $\Xi=m\sum_jx_j\boldsymbol\Lambda_j\cdot\boldsymbol\sigma$. Since $[H_d,x_j]=-ip_j/m$, we have $i[H_d,\Xi]=H_{SO}$. To first order in $\Lambda$, the transformation $e^{i\Xi}He^{-i\Xi}=H+i[\Xi,H]+\dots$ adds $i[\Xi,H_d]=-H_{SO}$ and so cancels the spin-orbit term. The potential $\mathbf G\cdot\mathbf r$ commutes with $\Xi$ and stays as it was. The Zeeman term does not commute. With $[\mathbf a\cdot\boldsymbol\sigma,\mathbf n\cdot\boldsymbol\sigma]=2i(\mathbf a\times\mathbf n)\cdot\boldsymbol\sigma$,

$$i[\Xi,H_Z]=-mE_Z\sum_jx_j(\boldsymbol\Lambda_j\times\mathbf n)\cdot\boldsymbol\sigma=mE_Z\sum_jx_j\Lambda_j^\perp\sigma_z .$$

What remains of spin-orbit coupling is a magnetic field along $z$ that depends on position and is proportional to $B$. At $B=0$ nothing remains at this order.

The electron now feels a total gradient $W_j=G_j+mE_Z\Lambda_j^\perp\sigma_z$. Completing the square,

$$\frac{m\omega_0^2x_j^2}2+W_jx_j=\frac{m\omega_0^2}2\left(x_j+\frac{W_j}{m\omega_0^2}\right)^2-\frac{W_j^2}{2m\omega_0^2}.$$

For $E_Z\ll\omega_0$ the orbital follows the shifted minimum. In the last term $G_j^2$ does not contain the spin and $\sigma_z^2=1$, so only the cross term acts on the spin:

$$H_s=-\frac{E_Z}{\omega_0^2}\,(\mathbf G\cdot\boldsymbol\Lambda^\perp)\,\sigma_z\equiv-(\mathbf a\cdot\mathbf G)\,\sigma_z,\qquad \mathbf a=\frac{E_Z}{\omega_0^2}\boldsymbol\Lambda^\perp .\tag{4}$$

In the original frame this has a direct reading. The phonon shakes the dot with displacement $-\mathbf G/(m\omega_0^2)$. At frequency $E_Z$ the electron's momentum then has amplitude $E_ZG/\omega_0^2$, and $H_{SO}$ turns that momentum into a magnetic field on the spin. A dot that is displaced but at rest gives none.

**From radiated power to the rate.** Replace the spin by a classical drive $(\mathbf a\cdot\mathbf G)\cos\omega t$ on the lattice, with $\omega=E_Z$. Let $R_+$ be the golden-rule rate at which a coupling $\mathbf a\cdot\mathbf G$ makes the thermal lattice take up a quantum $\omega$, and $R_-$ the rate at which the lattice gives one up. Each half of the cosine has amplitude $\tfrac12$, so the drive delivers the power

$$P=\frac{\omega}{4}(R_+-R_-).$$

The spin coupling (4) flips the spin with an element of modulus one. Hence $R_+$ is the downward rate of the spin and $R_-$ the upward one. Exchanging initial and final lattice states with Boltzmann weights gives $R_-=e^{-\omega/kT}R_+$, so

$$\frac1{T_1}=R_++R_-=\frac{4P}{\omega}\coth\frac{\omega}{2kT}.\tag{5}$$

The lattice is harmonic and the drive is linear in its coordinates, so $P$ is the classical power and does not depend on temperature.

**The classical power.** Expand the displacement in standing waves, one cosine and one sine for each pair $\pm\mathbf q$:

$$\mathbf u=\sqrt{\frac2{\rho V}}\ \hat e_\lambda\left(Q_c\cos\mathbf q\cdot\mathbf r+Q_s\sin\mathbf q\cdot\mathbf r\right).$$

The mean of $\cos^2$ is one half, so each $Q$ is an oscillator of unit mass. At the dot, $\mathbf r=0$, only the sine has a gradient, and it is driven by a force of amplitude $f=2hA_\lambda(\mathbf q\cdot\mathbf a)\sqrt{2/(\rho V)}$.

An oscillator of frequency $\Omega$ and small damping $\gamma$ absorbs

$$\frac{f^2}2\,\frac{\gamma\omega^2}{(\Omega^2-\omega^2)^2+\gamma^2\omega^2}\ \to\ \frac{f^2\omega}{2}\,\pi\,\delta(\Omega^2-\omega^2)=\frac{\pi f^2}4\,\delta(\Omega-\omega).$$

Summing over half of $\mathbf q$ space, which is half the full sum,

$$P=\frac12\sum_{\mathbf q\lambda}\frac\pi4\,\frac{8h^2A_\lambda^2(\mathbf q\cdot\mathbf a)^2}{\rho V}\,\delta(s_\lambda q-\omega)
=\frac{h^2\omega^4}{2\pi\rho}\sum_\lambda\frac{\langle A_\lambda^2(\hat q\cdot\mathbf a)^2\rangle}{s_\lambda^5}.$$

With $\mathbf a$ from (4) and the average (1), $4P/\omega=(2h^2/\pi\rho)(E_Z^5/\omega_0^4)\Lambda^2J$. This is (3) again.

## A dot at one tesla

Factors of $s_t$ can be collected so that only ratios remain. With $\hbar$ and $e$ restored, and with $h=e_{14}/(\kappa\varepsilon_0)$ in SI units,

$$\frac1{T_1}=\frac{E_Z}\hbar\left(\frac{E_Z}{\hbar\omega_0}\right)^4K,\qquad
K=\frac2{35\pi}\,\frac{(eh)^2}{\hbar\rho s_t^3}\,\frac{\Lambda^2}{s_t^2}\left[\frac43+\left(\frac{s_t}{s_l}\right)^5\right].$$

Rough typical values are $\hbar\omega_0=1.1$ meV, $|g|=0.44$, $\hbar\alpha=0.5$ meV nm and $\hbar\beta=1.0$ meV nm. The field is 1 T along $[100]$ and the temperature 0.05 K. The remaining inputs are in the numerical output. The piezoelectric ratio is 3.338, $\Lambda/s_t=0.5662$ and the bracket is 1.404, so

$$K=0.01819\times3.338\times0.5662^2\times1.404=0.0273 .$$

With $E_Z/\hbar=3.869\times10^{10}$ s$^{-1}$ and $E_Z/\hbar\omega_0=0.02315$,

$$\frac1{T_1}=3.869\times10^{10}\times(0.02315)^4\times0.02732\ \mathrm{s^{-1}}\approx304\ \mathrm{s^{-1}},\qquad T_1\approx3.3\ \mathrm{ms}.$$

Transverse phonons carry 95% of this, because of the fifth power of the sound speed. The path in which spin-orbit coupling acts first has an amplitude 22 times the net one, so the cancellation is strong. Diagonalizing this dot with its full linear spin-orbit coupling, and integrating over phonon directions in the dipole limit, gives 0.994 times the closed formula.

At the same field strength, by (3), turning $\mathbf B$ to $[110]$ raises the rate to 547 s$^{-1}$, and turning it to $[1\bar10]$ lowers it to 61 s$^{-1}$. These follow $(\alpha+\beta)^2$ and $(\alpha-\beta)^2$. Which diagonal is the slow one depends on the relative sign of $\alpha$ and $\beta$.

The next table sets (3) beside the rate from the diagonalized dot with the Gaussian factor. The last column is the local power of $B$ in the latter.

| $B$ (T) | Eq. (3) (s$^{-1}$) | Finite size (s$^{-1}$) | Power |
|---|---|---|---|
| 0.5 | 9.49 | 9.28 | 4.97 |
| 1 | 304 | 283 | 4.87 |
| 2 | 9720 | 7490 | 4.50 |
| 4 | $3.11\times10^5$ | $1.18\times10^5$ | 3.21 |
| 8 | $9.96\times10^6$ | $4.98\times10^5$ | 1.11 |

Near 0.1 T this spin-orbit rate, at zero temperature, has the power 4.999. At 2 T, where $E_Zl/(\hbar s_t)=0.83$, the formula is already 30% above the finite-size rate. At 8 T it is too large by a factor of 20. The table holds for zero temperature, for piezoelectric phonons alone and for a dot of negligible thickness. At 8 T, deformation phonons, discussed below, would add about 9% to the finite-size rate for $D=8$ eV; the share scales as $D^2$ and reaches 20% for 12 eV. In a well 15 nm thick, the variation of the phonon across the thickness would lower that rate by about 3% at this field, and the neglected orbital action of the field would raise the mass for in-plane motion perpendicular to $\mathbf B$ by about 3%. At 0.05 K and 1 T, $E_Z/kT=5.9$ and the thermal factor adds 0.5%.

**Other channels.** A deformation potential $D\,\nabla\cdot\mathbf u$ has one more power of $q$ than the piezoelectric energy, so its rate grows as $B^7$. With $D=8$ eV it adds 0.03% at 1 T.

Random nuclear fields also mix the orbitals. Their matrix element is the same in both directions, unlike that of $p_j$, so the two paths add: the bracket in (2) becomes $-2\omega_0/(\omega_0^2-E_Z^2)$. The factor $E_Z^2$ is lost and the rate grows as $B^3$. For an assumed rms field of 2 mT per component this adds 0.4% at 1 T and equals the spin-orbit rate near 63 mT, both for $\mathbf B$ along $[100]$. The crossover field scales as $l\omega_0/\Lambda$ times the nuclear field: it is 47 mT along $[110]$ and about 140 mT along $[1\bar10]$, and it lies much higher in a stiffer dot with weaker spin-orbit coupling. Even at zero temperature, the fifth power thus has a lower limit in field as well as an upper one. At 0.05 K the thermal factor intervenes at higher fields than the nuclei do: the local power of the spin-orbit rate is 4.1 at 0.1 T, 4.7 at 0.5 T and 4.8 at 1 T, so this dot never quite shows the full fifth power at that temperature.

**The real device.** These parameters lie in the usual range for gate-defined GaAs dots, but the result is sensitive to them. Relaxation times of a second or more have been measured in such dots near 1 T, far above 3.3 ms. By (3), doubling $\omega_0$ and halving $\Lambda$ would lengthen $T_1$ by $16\times4=64$, to about 0.2 s. Real GaAs is elastically anisotropic. Replacing the two sound speeds by rough cubic elastic constants multiplies the dipole rate by 0.69, almost wholly through anisotropy: an isotropic medium with the direction-averaged speeds of that crystal, about 3010 and 5180 m/s, would lower the rate by only 1.5%. With finite size, deformation phonons and temperature included $T_1$ becomes 5.1 ms. Real dots are also seldom circular. If the axes of the ellipse lie along $x$ and $y$, each direction has its own frequency and $\Lambda^2/\omega_0^4$ becomes $\sum_j(\Lambda_j^\perp)^2/\omega_j^4$. Finally, the transverse phonon wavelength is 487 nm, while such dots commonly lie about 100 nm below a free surface. The surface must alter the phonons, by an amount not computed here.

## What each derivation assumes

Both take spin-orbit coupling to lowest order and linear in momentum, bulk isotropic phonons, and a rate far below $E_Z/\hbar$, which the example at 1 T satisfies by eight orders of magnitude. They also share the potential and the average (1), so an error there would pass through both.

The first derivation needs the intermediate states. The harmonic dot supplies them in closed form, so the route keeps the denominator $\omega_0^2-E_Z^2$ and the full plane wave. It shows where the law fails at high field. For another confining potential, the sum over excited orbitals would have to be done afresh.

The second derivation assumes from the start that the gradient is uniform across the dot and slow compared with $\omega_0$, so it cannot produce the Gaussian factor. In return, the removal of $H_{SO}$ uses only $[H_d,x_j]=-ip_j/m$, which holds for any confining potential $V(\mathbf r)$. In an anharmonic dot, $1/(m\omega_0^2)$ is replaced by the static displacement per unit force. Equation (4) also does not ask where $\mathbf G$ comes from: electric noise from a gate enters the same way, with its own spectrum in place of that of the phonons. The fifth power then splits into $B^2$, which belongs to the spin in the dot, and $B^3$, which belongs to long-wavelength piezoelectric phonons at low temperature.

## Values computed for the example and the checks

```
Inputs: mass 0.067 m_e, |g| 0.44, dielectric constant 12.9
Piezoelectric constant e14: 16.0 uC/cm2
Density: 5.30 g/cm3
Sound speeds, long. and transv.: 5.10, 3.00 km/s
Dot level spacing: 1.10 meV
hbar*alpha, hbar*beta: 0.50, 1.00 meV nm
Field along [100]: 1.00 T; temperature: 0.050 K
Well thickness: 15.0 nm
Deformation potential: 8.0 eV
Nuclear field, rms per component: 2.0 mT
Elastic constants C11, C12, C44: (119.0, 54.0, 60.0) GPa
Piezoelectric field h = e14/eps: 14.01 MV/cm
Dot length l: 32.15 nm
Zeeman splitting: 0.02547 meV
Zeeman angular frequency: 3.8694e+10 1/s
Zeeman splitting / level spacing: 0.02315
One path / net amplitude: 22.09
Spin-orbit velocity Lambda: 1.6986 km/s
Lambda / transverse sound speed: 0.5662
Piezoelectric strength P: 3.3379
Sound factor 4/3+(st/sl)^5: 1.4038
Dimensionless K: 0.02732
Transverse share of rate: 0.9498
MAIN closed-formula rate: 303.82 1/s; T1: 3.291 ms
Golden rule (dipole) / closed formula: 0.99410
Rate for B along [110]: 546.88 1/s
Rate for B along [1-10]: 60.76 1/s
Field exponent near 0.1 T, piezoelectric: 4.9987
Field exponent near 0.1 T, deformation: 6.9995
Field exponent near 0.1 T, nuclear admixture: 2.9987
Field (T), closed rate (1/s), finite-size rate (1/s), q_t*l, exponent:
  0.5  9.4945e+00  9.2783e+00  0.207  4.968
  1.0  3.0382e+02  2.8300e+02  0.415  4.872
  2.0  9.7224e+03  7.4947e+03  0.829  4.500
  4.0  3.1112e+05  1.1786e+05  1.659  3.210
  8.0  9.9557e+06  4.9757e+05  3.318  1.109
Neglected effects at the example field:
Finite dot size, rate factor: 0.9370
Elastic anisotropy, rate factor: 0.6860
Deformation phonons, added share: 0.00027
Zeeman splitting / kT: 5.911; thermal rate factor: 1.00543
Spin-orbit order parameter (Lambda/(l w0))^2: 9.992e-04
Cubic / linear Dresselhaus amplitude: 0.0110
Orbital effect of B, relative change of 1/mass: 5.127e-04
Thickness, largest rate loss: 1.222e-03
Nuclear admixture, added share: 0.00403
Field where nuclear admixture equals spin-orbit: 63.3 mT
Transverse phonon wavelength: 487.1 nm
Rate with size, anisotropy, deformation, T: 196.48 1/s
T1 with size, anisotropy, deformation, T: 5.090 ms
```
